Dear colleague,

Partial structure factors of a molten salt are tied together at small $Q$ by charge neutrality and by the screening of long charge waves. The problems below derive these conditions and turn them into checks on your data for molten NaCl at 1100 K.

**Conventions.** The melt is a classical, isotropic, two-component fluid in equilibrium at temperature $T$. It has $N$ ions in volume $V$, with $\rho=N/V$. Species 1 are cations and species 2 anions, with charges $z_ie$ ($z_1>0>z_2$), fractions $c_i=N_i/N$ and densities $\rho_i=c_i\rho$. Neutrality reads $c_1z_1+c_2z_2=0$. With $\rho_i(\mathbf Q)=\sum_{a\in i}e^{-i\mathbf Q\cdot\mathbf r_a}$, the Ashcroft–Langreth (AL) partials are

$$S_{ij}(Q)=\frac{\langle\rho_i(\mathbf Q)\rho_j(-\mathbf Q)\rangle}{\sqrt{N_iN_j}},\qquad \mathbf Q\neq0 .$$

A value "at $Q=0$" means the limit $Q\to0$ taken after $V\to\infty$. Units are SI. The permittivity $\epsilon$ is that of the background through which the ionic charges interact; for rigid ions in vacuum $\epsilon=\epsilon_0$.

## Problem 1. Charge waves are concentration waves

Define the number wave $\rho_N=\rho_1+\rho_2$, the concentration wave $C=(c_2\rho_1-c_1\rho_2)/N$ and the charge wave $\rho_Z=z_1\rho_1+z_2\rho_2$. The Bhatia–Thornton functions are $S_{NN}=\langle|\rho_N|^2\rangle/N$, $S_{CC}=N\langle|C|^2\rangle$ and $S_{NC}=\mathrm{Re}\langle\rho_N^*C\rangle$. The charge structure factor is $S_{ZZ}=\langle|\rho_Z|^2\rangle/(N\langle z^2\rangle)$, with $\langle z^2\rangle=c_1z_1^2+c_2z_2^2$. Express $S_{ZZ}$ through $S_{CC}$, and all four functions through your AL partials.

**Solution.** Put $\zeta=z_1-z_2$. Neutrality and $c_1+c_2=1$ give $z_1=\zeta c_2$ and $z_2=-\zeta c_1$. Hence

$$\rho_Z=\zeta NC,\qquad \langle z^2\rangle=\zeta^2c_1c_2 ,$$

and therefore

$$S_{ZZ}=\frac{\zeta^2N^2\langle|C|^2\rangle}{N\zeta^2c_1c_2}=\frac{S_{CC}}{c_1c_2}.$$

Inserting the definitions of the waves gives

$$S_{NN}=c_1S_{11}+c_2S_{22}+2\sqrt{c_1c_2}\,S_{12},$$

$$S_{ZZ}=c_2S_{11}+c_1S_{22}-2\sqrt{c_1c_2}\,S_{12},$$

$$S_{NC}=c_1c_2\left[S_{11}-S_{22}+\frac{c_2-c_1}{\sqrt{c_1c_2}}S_{12}\right].$$

These are matrix elements of the $2\times2$ matrix $S$ between two orthogonal unit vectors,

$$n=(\sqrt{c_1},\sqrt{c_2}),\qquad u=(\sqrt{c_2},-\sqrt{c_1}),\qquad u_i=\frac{z_i\sqrt{c_i}}{\sqrt{\langle z^2\rangle}} .$$

Explicitly, $S_{NN}=n^TSn$, $S_{ZZ}=u^TSu$ and $S_{NC}=\sqrt{c_1c_2}\;n^TSu$.

## Problem 2. The cost of a long wave

Find the form of $S^{-1}$ at small $Q$.

**Solution.** Let $F_{ij}(Q)$ be the Fourier transform of the second functional derivative of the intrinsic Helmholtz free energy with respect to the two densities. In a classical equilibrium fluid it is $k_BT$ times the inverse of the density correlation matrix $\sqrt{\rho_i\rho_j}\,S_{ij}$, so

$$(S^{-1})_{ij}=\frac{\sqrt{\rho_i\rho_j}}{k_BT}\,F_{ij}(Q).$$

The Coulomb energy between smooth densities contributes the transform of $z_iz_je^2/(4\pi\epsilon r)$. I give it a convergence factor $e^{-\mu r}$ and then let $\mu\to0$:

$$4\pi\int_0^\infty r^2\,\frac{\sin Qr}{Qr}\,\frac{e^{-\mu r}}{4\pi r}\,dr=\frac1{Q^2+\mu^2}\;\to\;\frac1{Q^2}.$$

The Coulomb part of $F_{ij}$ is thus $z_iz_je^2/(\epsilon Q^2)$. Since $\sqrt{\rho_i\rho_j}\,z_iz_j=\rho\langle z^2\rangle u_iu_j$,

$$S^{-1}=A(Q)+\frac{\kappa_D^2}{Q^2}\,uu^T,\qquad \kappa_D^2=\frac{e^2}{\epsilon k_BT}\sum_i\rho_iz_i^2 .$$

The matrix $A$ holds everything else: ideal entropy, core repulsion and correlations. The premise of all that follows is that $A(Q)$ has a finite limit as $Q\to0$, and that $n^TA(0)n>0$, which is stability against compression. No weak-coupling assumption enters.

## Problem 3. Perfect screening

Invert $S^{-1}$ and find the leading small-$Q$ behaviour of $S_{NN}$, $S_{ZZ}$ and $S_{NC}$.

**Solution.** In the basis $(n,u)$, with $A_{nn}=n^TAn$ and so on,

$$S^{-1}=\begin{pmatrix}A_{nn}&A_{nu}\\A_{nu}&A_{uu}+\kappa_D^2/Q^2\end{pmatrix}.$$

Its determinant is $D=A_{nn}(A_{uu}+\kappa_D^2/Q^2)-A_{nu}^2$, which grows as $A_{nn}\kappa_D^2/Q^2$. The elements of the inverse are

$$S_{NN}=\frac{A_{uu}+\kappa_D^2/Q^2}{D}\to\frac1{A_{nn}(0)},$$

$$S_{ZZ}=\frac{A_{nn}}{D}\to\frac{Q^2}{\kappa_D^2},$$

$$\frac{S_{NC}}{\sqrt{c_1c_2}}=-\frac{A_{nu}}{D}\to-\frac{A_{nu}(0)}{A_{nn}(0)}\,\frac{Q^2}{\kappa_D^2}.$$

It follows that

$$S_{CC}(Q)\to c_1c_2\,\frac{Q^2}{\kappa_D^2},\qquad S_{CC}(0)=S_{NC}(0)=0 .$$

The coefficient of $Q^2$ in $S_{ZZ}$ contains density, charges, temperature and $\epsilon$, but no element of $A$. Short-range forces therefore affect it through the density alone.

## Problem 4. What remains at $Q=0$

Identify $A_{nn}(0)$ with a bulk property. Then give the AL partials and the coherent forward scattering.

**Solution.** Compress the melt uniformly at fixed composition, $\delta\rho_i=c_i\,\delta\rho$. This change is neutral, so the Coulomb term drops out. With $f(\rho)$ the free energy per volume at fixed $T$ and composition,

$$f''(\rho)=\sum_{ij}c_ic_jF_{ij}=\frac{k_BT}{\rho}A_{nn}(0).$$

The pressure is $P=\rho f'-f$, so $dP/d\rho=\rho f''$. The isothermal compressibility is $\kappa_T=\rho^{-1}d\rho/dP=1/(\rho^2f'')$. Thus

$$S_{NN}(0)=\frac1{A_{nn}(0)}=\rho k_BT\kappa_T\equiv\theta .$$

Here $\rho$ counts all ions, not formula units.

At $Q=0$ the matrix $S$ has the single surviving element $\theta$ along $n$. Hence $S_{ij}(0)=\theta\,n_in_j$, or

$$\frac{S_{11}(0)}{c_1}=\frac{S_{22}(0)}{c_2}=\frac{S_{12}(0)}{\sqrt{c_1c_2}}=\rho k_BT\kappa_T .$$

For scattering lengths $b_i$, the coherent intensity per ion is $\sum_{ij}\sqrt{c_ic_j}\,b_ib_jS_{ij}$. Its forward limit is

$$I(0)=(c_1b_1+c_2b_2)^2\,\theta .$$

The contrast $b_1-b_2$ gives no separate forward term, because the concentration fluctuations that it would reveal have vanished.

## Problem 5. The same conditions in real space

Translate the results into moments of the pair distribution functions $g_{ij}(r)$, assuming that the integrals converge.

**Solution.** The AL partials are related to $g_{ij}$ by

$$S_{ij}(Q)=\delta_{ij}+\sqrt{\rho_i\rho_j}\int(g_{ij}-1)\,e^{-i\mathbf Q\cdot\mathbf r}\,d^3r .$$

First take one ion of species $i$. From $S_{ij}(0)=\theta\sqrt{c_ic_j}$ and neutrality, $\sum_j\sqrt{c_j}\,z_jS_{ij}(0)=0$. Inserting the transform and dividing by $\sqrt{c_i}$ gives

$$\int\sum_j\rho_jz_j\,g_{ij}(r)\,d^3r=-z_i .$$

The "$-1$" has dropped out because $\sum_j\rho_jz_j=0$. The cloud around each ion carries, on average, the opposite of that ion's charge.

Next define the charge correlation function

$$h_Z(r)=\frac1{\langle z^2\rangle}\sum_{ij}c_ic_jz_iz_j\,g_{ij}(r),$$

for which

$$S_{ZZ}(Q)=1+4\pi\rho\int_0^\infty r^2h_Z(r)\,\frac{\sin Qr}{Qr}\,dr .$$

With $\sin x/x=1-x^2/6+\dots$, matching to $S_{ZZ}\to Q^2/\kappa_D^2$ order by order yields the two Stillinger–Lovett conditions:

$$4\pi\rho\int_0^\infty r^2h_Z\,dr=-1,\qquad 4\pi\rho\int_0^\infty r^4h_Z\,dr=-\frac6{\kappa_D^2}.$$

A trial function that meets both is $h_Z=-\kappa_D^2e^{-\kappa_Dr}/(4\pi\rho r)$, whose structure factor is $S_{ZZ}=Q^2/(Q^2+\kappa_D^2)$.

## Problem 6. How far out does the $Q^2$ law reach?

Your detector stops at a finite $Q$. Take a model in which $S_{ZZ}$ has a charge-ordering peak of height $S_p$ at $Q_0$, and find where the $Q^2$ law is off by a tenth.

**Solution.** The inverse in Problem 3 can be rewritten as

$$\frac1{S_{ZZ}}=\frac{\kappa_D^2}{Q^2}+B(Q),\qquad B=A_{uu}-\frac{A_{nu}^2}{A_{nn}} .$$

The model is $B=B_0+B_2Q^2$ for $Q\le Q_0$. A stationary point at $Q_0$ requires $B_2=\kappa_D^2/Q_0^4$, and the height requires $B_0=1/S_p-2\kappa_D^2/Q_0^2$. Together,

$$\frac1{S_{ZZ}}=\frac1{S_p}+\kappa_D^2\left(\frac1Q-\frac Q{Q_0^2}\right)^2 .$$

With $x=Q/Q_0$ and $\gamma=Q_0^2/(\kappa_D^2S_p)$, the ratio to the law is

$$\frac{S_{ZZ}}{Q^2/\kappa_D^2}=\frac1{(1-x^2)^2+\gamma x^2}.$$

For $\gamma<2$ this ratio rises from 1 as $x$ grows from zero. Setting it to $11/10$ gives $x^4-(2-\gamma)x^2+1/11=0$. For $\gamma\le2-2/\sqrt{11}$ this has real solutions, and the smaller root is

$$x_*^2=\frac{2-\gamma}2-\sqrt{\frac{(2-\gamma)^2}4-\frac1{11}} .$$

Below $Q_*=x_*Q_0$ the model exceeds the law by less than a tenth.

## Problem 7. Molten NaCl at 1100 K

Represent the melt by rigid ions with $z_1=1$, $z_2=-1$, $c_1=c_2=1/2$ and $\epsilon=\epsilon_0$. The assumed parameters are an ion density $\rho=$ 0.032 Å$^{-3}$, a compressibility $\kappa_T=$ 0.3 GPa$^{-1}$, and a charge peak with $Q_0=$ 1.7 Å$^{-1}$ and $S_p=$ 4.5.

(a) Find the limits of the partials. (b) Tabulate $S_{ZZ}$ and $S_{CC}$ at small $Q$. (c) Test the made-up extrapolated readings $S_{11}(0)=$ 0.075, $S_{22}(0)=$ 0.071 and $S_{12}(0)=$ 0.072.

**Solution.** (a) The compressibility limit is

$$\theta=\rho k_BT\kappa_T=0.146 ,$$

so all three partials of the model meet at the same value,

$$S_{11}(0)=S_{22}(0)=S_{12}(0)=\theta/2=0.0729 .$$

(b) For unit charges $\kappa_D^2=\rho e^2/(\epsilon_0k_BT)$, which gives $\kappa_D=$ 7.82 Å$^{-1}$ and $1/\kappa_D=$ 0.128 Å. This length is shorter than the mean spacing $\rho^{-1/3}=$ 3.15 Å. Here $\kappa_D$ serves as the coefficient of the $Q^2$ law; the derivation did not require a charge cloud of thickness $1/\kappa_D$.

| $Q$ (Å$^{-1}$) | law $Q^2/\kappa_D^2$ | model $S_{ZZ}$ | model $S_{CC}=S_{ZZ}/4$ |
|---|---|---|---|
| 0.1 | 1.64 × 10⁻⁴ | 1.65 × 10⁻⁴ | 4.12 × 10⁻⁵ |
| 0.2 | 6.55 × 10⁻⁴ | 6.73 × 10⁻⁴ | 1.68 × 10⁻⁴ |
| 0.3 | 0.00147 | 0.00157 | 3.92 × 10⁻⁴ |

The tenth-deviation point of the model is $Q_*=$ 0.368 Å$^{-1}$, and all three rows lie below it.

(c) For equal fractions the formulas of Problem 1 reduce to

$$S_{ZZ}=\tfrac12(S_{11}+S_{22})-S_{12},\qquad S_{NC}=\tfrac14(S_{11}-S_{22}),\qquad S_{NN}=\tfrac12(S_{11}+S_{22})+S_{12} .$$

The readings yield $S_{NN}(0)=$ 0.145, to be set beside $\theta=$ 0.146. They also yield $S_{ZZ}(0)=$ 0.00100 and $S_{NC}(0)=$ 0.00100, where both should be zero. Under the premises above, these two residuals belong to the measurement or to its extrapolation, not to the melt.

The charge residual equals $Q^2/\kappa_D^2$ at

$$Q=\kappa_D\sqrt{S_{ZZ}^{\rm res}}=0.247\ \text{Å}^{-1} .$$

If the same offset persists at finite $Q$, it exceeds the $Q^2$ law everywhere below this wave number. To see the law there, you must first bring the combination $\tfrac12(S_{11}+S_{22})-S_{12}$ to zero at the origin; agreement of $S_{NN}(0)$ with the compressibility does not test it.